# Roughness of a film grown with linear surface diffusion: verification in Python

```python
# Result under test: for dh/dt = -K lap(lap h) + noise on an infinite plane,
# noise covariance 2D delta(x-x') delta(t-t'), and a flat start,
# the squared width is W^2 = D sqrt(t / (8 pi K)).
# h: height from the mean plane (nm); K: stiffness (nm^4/s);
# D: half the white-noise strength (nm^4/s); t: growth time (s).
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import quad
from scipy.special import exp1
from scipy.stats import norm

rng = np.random.default_rng(2718)


def width2(D, K, t):
    return D * np.sqrt(t / (8 * np.pi * K))


def spectrum(k, D, K, t):
    return -D * np.expm1(-2 * K * k**4 * t) / (K * k**4)


def integrate_modes(D, K, t, cutoff=np.inf, slope=False):
    # Radial integral over the two-dimensional spectrum.
    def f(k):
        weight = k**3 if slope else k
        return weight * spectrum(k, D, K, t) / (2 * np.pi)
    split = min(2 / (K * t)**0.25, cutoff)
    total = quad(f, 0, split, epsabs=1e-13, epsrel=1e-10)[0]
    if cutoff > split:
        total += quad(f, split, cutoff, epsabs=1e-13,
                      epsrel=1e-10, limit=200)[0]
    return total


def width2_current(D, K, t, nu):
    # Mode growth rate nu*u - K*u^2, where u is squared wave number.
    def f(u):
        z = 2 * t * (nu * u - K * u * u)
        ratio = 1.0 if abs(z) < 1e-12 else np.expm1(z) / z
        return 2 * D * t * ratio / (4 * np.pi)
    split = abs(nu) / K + 5 / np.sqrt(K * t)
    first = quad(f, 0, split, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    last = quad(f, split, np.inf, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return first + last


# Lattice operator: numerical diagonalization, unit spacing, K = D = 1.
n = 256
identity = np.eye(n)
lap_1d = (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
          - 2 * identity)
eig_1d = np.linalg.eigvalsh(lap_1d)
rates = ((eig_1d[:, None] + eig_1d[None, :])**2).ravel()
rates = np.sort(rates)[1:]  # remove the uniform mode


def lattice_width2(t):
    return np.sum(-np.expm1(-2 * rates * t) / rates) / n**2


t_long = 5.0e4
lattice_long = lattice_width2(t_long)
continuum_long = width2(1, 1, t_long) - 2 * t_long / n**2
# The lattice dispersion leaves an offset of order 0.1 in W^2.
assert abs(lattice_long / continuum_long - 1) < 0.005

# Direct simulation of the stochastic equation in real space.


def laplacian(field):
    return (np.roll(field, 1, 0) + np.roll(field, -1, 0)
            + np.roll(field, 1, 1) + np.roll(field, -1, 1) - 4 * field)


dt, steps = 0.01, 2000
surface = np.zeros((n, n))
for _ in range(steps):
    surface += (-dt * laplacian(laplacian(surface))
                + np.sqrt(2 * dt) * rng.standard_normal((n, n)))
simulated = np.var(surface)
lattice_short = lattice_width2(dt * steps)
# One finite sample has a standard error near three percent.
assert abs(simulated / lattice_short - 1) < 0.11

# Rough silicon geometry and chosen growth parameters.
lattice_constant = 0.543  # nm
rate = 0.1                # nm/s
thickness = 20.0          # nm
K = 0.1                   # nm^4/s
temperature = 500.0       # K
window = 1000.0           # nm
omega = lattice_constant**3 / 8
layer = lattice_constant / 4
site_area = lattice_constant**2 / 2
site = np.sqrt(site_area)
D = omega * rate / 2
t = thickness / rate
W2 = width2(D, K, t)
W = np.sqrt(W2)
xi = (K * t)**0.25

# Independent random arrivals, counted in cells of two sizes.
side, atoms = 200, 1_000_000
positions = rng.random((atoms, 2)) * side
deposition_time = omega * atoms / side**2 / rate
noise_ratios = []
for cell in (1, 2):
    m = side // cell
    index = (positions // cell).astype(int)
    counts = np.bincount(index[:, 0] * m + index[:, 1], minlength=m * m)
    variance = np.var(omega * counts / cell**2)
    noise_ratios.append(variance * cell**2 / (2 * D * deposition_time))
assert max(abs(r - 1) for r in noise_ratios) < 0.06  # sampling error

# Width, cutoff loss and slope by quadrature of the spectrum.
W2_quad = integrate_modes(D, K, t)
assert abs(W2_quad / W2 - 1) < 1e-7
cutoff = np.sqrt(4 * np.pi / site_area)
cutoff_loss = D / (4 * np.pi * K * cutoff**2)
loss_quad = W2_quad - integrate_modes(D, K, t, cutoff)
assert abs(loss_quad / cutoff_loss - 1) < 1e-4
X = 2 * K * t * cutoff**4
slope2 = D / (8 * np.pi * K) * (np.log(X) + np.euler_gamma + exp1(X))
slope2_quad = integrate_modes(D, K, t, cutoff, slope=True)
assert abs(slope2_quad / slope2 - 1) < 1e-6

# First-order change of width caused by a slope-driven current.
small = 1e-4 * np.sqrt(K / t)
derivative = (width2_current(D, K, t, small)
              - width2_current(D, K, t, -small)) / (2 * small)
derivative_formula = D * t / (4 * np.pi * K)
assert abs(derivative / derivative_formula - 1) < 1e-3


# Hopping chain with absorbing ends and a slow last bond.
def chain_current(m, barrier_over_kT):
    conductance = np.ones(m)
    conductance[-1] = np.exp(-barrier_over_kT)
    matrix = np.diag(conductance[:-1] + conductance[1:])
    matrix -= np.diag(conductance[1:-1], 1)
    matrix -= np.diag(conductance[1:-1], -1)
    density = np.linalg.solve(matrix, np.ones(m - 1))
    padded = np.concatenate(([0.0], density, [0.0]))
    return np.mean(conductance * np.diff(padded))  # uphill is positive


for reduced_barrier in (1.0, 4.0):
    m = 400
    extra = np.expm1(reduced_barrier)
    formula = m * extra / (2 * (m + extra))
    # Atomic discreteness gives a relative error of order 1/m.
    assert abs(chain_current(m, reduced_barrier) / formula - 1) < 0.005

# Whole-layer heights obtained by rounding a Gaussian height.
# The added variance comes from the rounding itself: independent columns
# of whole atoms have the continuum variance without it.
levels = np.arange(-20, 21)


def rounded_variance(mean):
    p = (norm.cdf((levels + 0.5) * layer, mean, W)
         - norm.cdf((levels - 0.5) * layer, mean, W))
    average = np.sum(p * levels * layer)
    return np.sum(p * (levels * layer - average)**2)


rounded = [rounded_variance(x) for x in (0.0, layer / 2)]
assert max(abs(r / (W2 + layer**2 / 12) - 1) for r in rounded) < 0.003
harmonic = quad(lambda h: np.cos(2 * np.pi * h / layer)
                * norm.pdf(h, 0, W), -10 * W, 10 * W,
                epsabs=1e-12, limit=300)[0]
periodicity = np.exp(-2 * np.pi**2 * W2 / layer**2)
assert abs(harmonic - periodicity) < 1e-8

# Order-of-magnitude estimates for kinetic effects.
# Hops also smooth the arrival noise, so the hop noise is not an
# independent addition to the shot noise.
diffusion_length = (K * layer / rate)**0.25
diffusion_noise_ratio = 2 * diffusion_length**2 / xi**2
nonlinear = K / layer
coupling = nonlinear**2 * D * xi**2 / K**3
kT = k_boltzmann * temperature / charge  # eV

print("TESTS (lattice units where no unit is given)")
print(f"simulated W^2 at t=20: {simulated:.4f}")
print(f"diagonalized-lattice W^2 at t=20: {lattice_short:.4f}")
print(f"diagonalized-lattice W^2 at t=50000: {lattice_long:.3f}")
print(f"continuum W^2 with finite-size term: {continuum_long:.3f}")
print(f"shot noise/formula, 1 nm cells: {noise_ratios[0]:.3f}")
print(f"shot noise/formula, 2 nm cells: {noise_ratios[1]:.3f}")
print("EXAMPLE INPUTS")
print(f"rough lattice constant: {lattice_constant:.3f} nm")
print(f"growth rate: {rate:.2f} nm/s")
print(f"film thickness: {thickness:.1f} nm")
print(f"chosen K: {K:.2f} nm^4/s")
print(f"temperature: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"atomic volume: {omega:.5f} nm^3")
print(f"layer height d: {layer:.4f} nm")
print(f"surface site length: {site:.4f} nm")
print(f"noise parameter D: {D:.6f} nm^4/s")
print(f"growth time: {t:.1f} s")
print(f"W^2 from formula: {W2:.6f} nm^2")
print(f"W^2 from quadrature: {W2_quad:.6f} nm^2")
print(f"W: {W:.4f} nm = {W / layer:.3f} layers")
print(f"lateral length xi: {xi:.3f} nm")
print(f"circular cutoff: {cutoff:.3f} nm^-1")
print(f"rms slope with atomic cutoff: {np.sqrt(slope2):.4f}")
for other in (5.0, 80.0):
    value = np.sqrt(width2(D, K, other / rate))
    print(f"W at thickness {other:.0f} nm: {value:.4f} nm")
for factor in (0.5, 2.0):
    value = np.sqrt(width2(D, factor * K, t))
    print(f"W with K times {factor:.1f}: {value:.4f} nm")
print("SIDE ESTIMATES")
print(f"cutoff loss in W^2: {100 * cutoff_loss / W2:.3f} %")
window_loss = 2 * D * t / window**2
print(f"window side: {window:.0f} nm")
print(f"window loss in W^2: {100 * window_loss / W2:.5f} %")
print(f"rounding artifact in W^2: {100 * (rounded[0] / W2 - 1):.2f} %")
print(f"remaining layer periodicity: {periodicity:.2e}")
print(f"estimated diffusion length: {diffusion_length:.3f} nm")
print(f"hop/shot noise at k=1/xi (not additive): {diffusion_noise_ratio:.3f}")
print(f"estimated nonlinear lambda: {nonlinear:.3f} nm^3/s")
print(f"nonlinear coupling lambda^2 D xi^2/K^3: {coupling:.2f}")
print(f"thermal energy: {1000 * kT:.2f} meV")
for barrier in (0.005, 0.010, 0.050):
    edge_length = site * np.expm1(barrier / kT)
    nu = (rate * diffusion_length**2 * edge_length
          / (2 * layer * (diffusion_length + edge_length)))
    ratio = width2_current(D, K, t, nu) / W2
    first_order = 1 + nu * np.sqrt(t / (2 * np.pi * K))
    print(f"barrier {1000 * barrier:.0f} meV: nu = {nu:.5f} nm^2/s")
    print(f"  W^2 ratio, full: {ratio:.3f}; first order: {first_order:.3f}")
print("done: every assertion held")
```

Output:

```
TESTS (lattice units where no unit is given)
simulated W^2 at t=20: 0.9622
diagonalized-lattice W^2 at t=20: 0.9370
diagonalized-lattice W^2 at t=50000: 43.162
continuum W^2 with finite-size term: 43.077
shot noise/formula, 1 nm cells: 0.991
shot noise/formula, 2 nm cells: 0.987
EXAMPLE INPUTS
rough lattice constant: 0.543 nm
growth rate: 0.10 nm/s
film thickness: 20.0 nm
chosen K: 0.10 nm^4/s
temperature: 500 K
EXAMPLE RESULTS
atomic volume: 0.02001 nm^3
layer height d: 0.1358 nm
surface site length: 0.3840 nm
noise parameter D: 0.001001 nm^4/s
growth time: 200.0 s
W^2 from formula: 0.008926 nm^2
W^2 from quadrature: 0.008926 nm^2
W: 0.0945 nm = 0.696 layers
lateral length xi: 2.115 nm
circular cutoff: 9.233 nm^-1
rms slope with atomic cutoff: 0.0724
W at thickness 5 nm: 0.0668 nm
W at thickness 80 nm: 0.1336 nm
W with K times 0.5: 0.1124 nm
W with K times 2.0: 0.0794 nm
SIDE ESTIMATES
cutoff loss in W^2: 0.105 %
window side: 1000 nm
window loss in W^2: 0.00448 %
rounding artifact in W^2: 17.17 %
remaining layer periodicity: 7.04e-05
estimated diffusion length: 0.607 nm
hop/shot noise at k=1/xi (not additive): 0.165
estimated nonlinear lambda: 0.737 nm^3/s
nonlinear coupling lambda^2 D xi^2/K^3: 2.43
thermal energy: 43.09 meV
barrier 5 meV: nu = 0.00980 nm^2/s
  W^2 ratio, full: 1.214; first order: 1.175
barrier 10 meV: nu = 0.01924 nm^2/s
  W^2 ratio, full: 1.529; first order: 1.343
barrier 50 meV: nu = 0.07883 nm^2/s
  W^2 ratio, full: 89.397; first order: 2.407
done: every assertion held
```
